# Why AlN growth efficiency falls with pressure: adducts, pairing and diffusion: verification in Python

```python
"""
Result under test: growth efficiency eta (Al deposited / Al supplied) when
diffusion to a floor (rate kd) competes with parasitic losses of first order
(k1) and second order (k2) in the gas-phase Al density n:
  eta = kd/(k2 n0) * log(1 + k2 n0/K * (1-exp(-K tau))),  K = kd + k1.
At fixed temperature and molar flow: D ~ 1/p, tau ~ p, n0 = y p/(kB T).
With k1 = 0, eta depends on pressure p and Al mole fraction y via y*p**2.
All quantities are SI; u = n/n0 is the scaled density.
Model parameters are chosen round values, not measured data.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, least_squares

T = 1000.0          # gas temperature, K
H = 0.01            # channel height, m
P_REF = 1.0e4       # reference pressure, Pa
D_REF = 8.0e-4      # diffusivity at P_REF, m^2/s
TAU_REF = 0.1       # residence time at P_REF, s
Y = 2.0e-5          # Al mole fraction in the feed
K2 = 1.0e-18        # second-order loss constant, m^3/s
DIAMETER = 6.0e-10  # chosen collision diameter, m


def density(p, y=Y):
    return y * p / (const.k * T)


def diffusivity(p):
    return D_REF * P_REF / p


def deposition_rate(p):
    return np.pi**2 * diffusivity(p) / (4 * H**2)


def residence(p):
    return TAU_REF * p / P_REF


def integrate(rhs, start, tau, **options):
    settings = dict(method="LSODA", rtol=1e-10, atol=1e-13)
    settings.update(options)
    sol = solve_ivp(rhs, (0.0, tau), start, **settings)
    assert sol.success
    return sol.y[:, -1]


def eta_formula(p, y=Y, k1=0.0, k2=K2):
    kd = deposition_rate(p)
    total = kd + k1
    b = k2 * density(p, y)
    decay = -np.expm1(-total * residence(p))
    return kd / b * np.log1p(b / total * decay)


def eta_box(p, y=Y, k1=0.0, k2=K2, tau=None):
    """Efficiency by direct integration of the rate equation."""
    kd = deposition_rate(p)
    b = k2 * density(p, y)
    tau = residence(p) if tau is None else tau

    def rhs(t, s):
        return [-(kd + k1) * s[0] - b * s[0]**2, kd * s[0]]
    return integrate(rhs, [1.0, 0.0], tau)[1]


def eta_dimers_deposit(p, mobility=0.6):
    """Dimers reach the floor at mobility*kd; each carries two Al."""
    kd, b = deposition_rate(p), K2 * density(p)

    def rhs(t, s):
        u, m, w = s
        return [-kd * u - b * u**2,
                0.5 * b * u**2 - mobility * kd * m,
                kd * u + 2 * mobility * kd * m]
    return integrate(rhs, [1.0, 0.0, 0.0], residence(p))[2]


def eta_scavenging(p, y=Y):
    """Non-depositing clusters capture monomers and each other (constant K2)."""
    kd, b = deposition_rate(p), K2 * density(p, y)

    def rhs(t, s):
        u, m, w = s
        return [-kd * u - b * u**2 - b * u * m,
                0.5 * b * (u**2 - m**2), kd * u]
    return integrate(rhs, [1.0, 0.0, 0.0], residence(p))[2]


def eta_adduct_exchange(p, theta, k_pair, k_release=1.0e5):
    """Bare and NH3-bound Al exchange quickly; only bound Al pairs up."""
    kd, b = deposition_rate(p), k_pair * density(p)
    k_bind = k_release * theta / (1 - theta)

    def rhs(t, s):
        bare, bound, w = s
        swap = k_bind * bare - k_release * bound
        return [-kd * bare - swap, -kd * bound + swap - b * bound**2,
                kd * (bare + bound)]
    return integrate(rhs, [1 - theta, theta, 0.0], residence(p))[2]


CELLS = 160
faces = (np.arange(CELLS + 1) / CELLS)**2
widths = np.diff(faces)
centres = 0.5 * (faces[1:] + faces[:-1])
gaps = np.diff(centres)


def eta_resolved(p, y=Y, k2=K2):
    """Finite-volume diffusion across the channel, uniform inlet density."""
    rate = diffusivity(p) / H**2
    b = k2 * density(p, y)

    def rhs(t, s):
        u = s[1:]
        flux = np.zeros(CELLS + 1)
        flux[0] = rate * u[0] / centres[0]
        flux[1:-1] = rate * np.diff(u) / gaps
        out = np.empty_like(s)
        out[0] = flux[0]
        out[1:] = np.diff(flux) / widths - b * u**2
        return out
    start = np.ones(CELLS + 1)
    start[0] = 0.0
    return integrate(rhs, start, residence(p), rtol=1e-7, atol=1e-10,
                     lband=1, uband=1)[0]


pressures = np.array([5.0e3, 1.0e4, 2.0e4, 4.0e4])
p_match = 2.0e4

# Closed formula against direct integration, with and without k1
for p in pressures:
    for k1 in (0.0, 15.0):
        assert abs(eta_formula(p, k1=k1) - eta_box(p, k1=k1)) < 1e-7

# Diffusion alone: flat at fixed molar flow, falling at fixed velocity
passive = np.array([eta_box(p, k2=0.0) for p in pressures])
assert np.ptp(passive) < 1e-7
eta0 = passive[0]
fixed_velocity = np.array([eta_box(p, k2=0.0, tau=TAU_REF)
                           for p in pressures])
assert np.all(np.diff(fixed_velocity) < 0)

# Rival first-order losses matched to the Al-Al result at one pressure
eta_pair = np.array([eta_box(p) for p in pressures])
target = eta_box(p_match)
k1_match = brentq(lambda k: eta_box(p_match, k1=k, k2=0.0) - target, 0, 500)
eta_uni = np.array([eta_box(p, k1=k1_match, k2=0.0) for p in pressures])
eta_nh3 = np.array([eta_box(p, k1=k1_match * p / p_match, k2=0.0)
                    for p in pressures])
for curve in (eta_pair, eta_uni, eta_nh3):
    assert np.all(np.diff(curve) < 0)

# Order in pressure of the first loss of efficiency


def onset_order(efficiency):
    low, high = 100.0, 200.0
    return np.log2((eta0 - efficiency(high)) / (eta0 - efficiency(low)))


order_pair = onset_order(lambda p: eta_box(p))
order_uni = onset_order(lambda p: eta_box(p, k1=k1_match, k2=0.0))
order_nh3 = onset_order(
    lambda p: eta_box(p, k1=k1_match * p / p_match, k2=0.0))
assert abs(order_pair - 2) < 0.02
assert abs(order_uni - 1) < 0.02
assert abs(order_nh3 - 2) < 0.02
p_small = 500.0
x_small = K2 * density(p_small) / deposition_rate(p_small)
drop_small = eta0 - eta_box(p_small)
assert abs(drop_small / (eta0**2 * x_small / 2) - 1) < 0.01

# Doubling the Al feed distinguishes the orders in Al
pair_double = eta_box(p_match, y=2 * Y)
nh3_double = eta_resolved_first = None
kd_match = deposition_rate(p_match)


def deposited_first_order(y):
    """Unscaled density integration for the NH3-assisted rival."""
    n0 = density(p_match, y)
    end = integrate(lambda t, s: [-(kd_match + k1_match) * s[0],
                                  kd_match * s[0]],
                    [n0, 0.0], residence(p_match), atol=n0 * 1e-13)
    return end[1] / n0


nh3_double = deposited_first_order(2 * Y)
assert abs(nh3_double - target) < 1e-6
assert pair_double < target - 0.05

# Fast adduct exchange gives an effective constant theta^2*k_pair
theta = 0.5
eta_exchange = eta_adduct_exchange(p_match, theta, K2 / theta**2)
assert abs(eta_exchange - target) < 2e-3

# The fate of the paired species decides the loss
eta_dimer = eta_dimers_deposit(p_match)
eta_scav = eta_scavenging(p_match)
assert eta_dimer > target + 0.5 * (eta0 - target)
assert eta_scav < target
assert abs(eta_scav - eta_scavenging(2 * p_match, Y / 4)) < 1e-6

# Resolved diffusion: passive series, scaling collapse, strong-loss exponent
modes = 2 * np.arange(200) + 1
a = deposition_rate(P_REF) * TAU_REF
series = 1 - np.sum(8 / (np.pi * modes)**2 * np.exp(-a * modes**2))
resolved_passive = eta_resolved(P_REF, k2=0.0)
assert abs(resolved_passive - series) < 2e-3
collapse_a = eta_resolved(p_match)
collapse_b = eta_resolved(2 * p_match, y=Y / 4)
assert abs(collapse_a - collapse_b) < 1e-5
strong = [eta_resolved(P_REF, k2=K2 * f) for f in (1000, 4000)]
strong_box = [eta_box(P_REF, k2=K2 * f) for f in (1000, 4000)]
# a fourfold k2 is equivalent to a doubled pressure
slope_resolved = np.log2(strong[1] / strong[0])
slope_box = np.log2(strong_box[1] / strong_box[0])
assert abs(slope_resolved + 1) < 0.1
assert slope_box < -1.5

# Can the lumped form follow the resolved curve with effective constants?
fit_p = np.array([5.0, 7.5, 10.0, 15.0, 20.0, 30.0, 40.0]) * 1e3
resolved = np.array([eta_resolved(p) for p in fit_p])
x_ref = K2 * density(P_REF) / deposition_rate(P_REF)


def lumped_fit(params):
    passive_fit, scale = params
    x = scale * x_ref * (fit_p / P_REF)**2
    return np.log1p(x * passive_fit) / x


fit = least_squares(lambda q: lumped_fit(q) - resolved, [0.88, 0.6],
                    bounds=([0.1, 0.01], [1.0, 10.0]))
max_residual = np.max(np.abs(fit.fun))
assert max_residual < 0.08

# Hard-sphere encounter constant for the amide (CH3)2AlNH2
mass = (2 * 12.011 + 8 * 1.008 + 26.982 + 14.007) * const.atomic_mass
speed = np.sqrt(8 * const.k * T / (np.pi * mass / 2))
k_collision = np.pi * DIAMETER**2 * speed

print(f"Temperature {T:.0f} K; height {H*1e3:.0f} mm; Al fraction {Y:.1e}")
print(f"D at 10 kPa {D_REF:.1e} m^2/s; tau at 10 kPa {TAU_REF:.2f} s")
print(f"k2 {K2:.1e} m^3/s; collision diameter {DIAMETER*1e9:.1f} nm")
print(f"Al density at 10 kPa {density(P_REF):.3e} m^-3")
print(f"kd at 10 kPa {deposition_rate(P_REF):.2f} s^-1; a = kd*tau {a:.3f}")
print(f"Relative speed {speed:.0f} m/s; k_collision {k_collision:.2e} m^3/s")
print(f"k2/k_collision {K2/k_collision:.2e}")
print(f"Diffusion-only efficiency, fixed molar flow {eta0:.3f}")
print("p/kPa: x | eta Al-Al | eta unimolecular | eta NH3-assisted")
for i, p in enumerate(pressures):
    x = K2 * density(p) / deposition_rate(p)
    print(f"{p/1e3:.0f}: {x:.3f} | {eta_pair[i]:.3f} | "
          f"{eta_uni[i]:.3f} | {eta_nh3[i]:.3f}")
print("p/kPa: diffusion-only efficiency at fixed gas velocity")
for p, value in zip(pressures, fixed_velocity):
    print(f"{p/1e3:.0f}: {value:.3f}")
print(f"Matched first-order loss k1 at 20 kPa {k1_match:.2f} s^-1")
print(f"Onset order in p: Al-Al {order_pair:.3f}, "
      f"unimolecular {order_uni:.3f}, NH3 {order_nh3:.3f}")
print(f"20 kPa, doubled Al feed: Al-Al {pair_double:.3f}, "
      f"NH3-assisted {nh3_double:.3f}")
print(f"20 kPa, deposited Al ratio on doubling feed, Al-Al "
      f"{2*pair_double/target:.3f}")
print(f"20 kPa, adduct exchange, bound fraction {theta:.1f}: "
      f"{eta_exchange:.4f}; effective k2: {target:.4f}")
print(f"20 kPa, dimers deposit at 0.6 kd: {eta_dimer:.3f}")
print(f"20 kPa, clusters scavenge monomers: {eta_scav:.3f}")
print(f"Resolved passive efficiency {resolved_passive:.4f}; "
      f"series {series:.4f}")
print("p/kPa: resolved eta | lumped eta | refitted lumped eta")
for p, value, fitted in zip(fit_p, resolved, lumped_fit(fit.x)):
    print(f"{p/1e3:.1f}: {value:.3f} | {eta_formula(p):.3f} | {fitted:.3f}")
print(f"Refit: passive efficiency {fit.x[0]:.3f}, "
      f"x multiplier {fit.x[1]:.3f}")
print(f"Largest refit residual {max_residual:.3f}")
print(f"Resolved collapse: 20 kPa, y {collapse_a:.5f}; "
      f"40 kPa, y/4 {collapse_b:.5f}")
print(f"Strong-loss pressure exponent: resolved {slope_resolved:.3f}, "
      f"lumped {slope_box:.3f}")
print("PASS")
```

Printed output:

```
Temperature 1000 K; height 10 mm; Al fraction 2.0e-05
D at 10 kPa 8.0e-04 m^2/s; tau at 10 kPa 0.10 s
k2 1.0e-18 m^3/s; collision diameter 0.6 nm
Al density at 10 kPa 1.449e+19 m^-3
kd at 10 kPa 19.74 s^-1; a = kd*tau 1.974
Relative speed 761 m/s; k_collision 8.61e-16 m^3/s
k2/k_collision 1.16e-03
Diffusion-only efficiency, fixed molar flow 0.861
p/kPa: x | eta Al-Al | eta unimolecular | eta NH3-assisted
5: 0.183 | 0.799 | 0.699 | 0.815
10: 0.734 | 0.667 | 0.582 | 0.699
20: 2.935 | 0.429 | 0.429 | 0.429
40: 11.742 | 0.205 | 0.277 | 0.161
p/kPa: diffusion-only efficiency at fixed gas velocity
5: 0.981
10: 0.861
20: 0.627
40: 0.390
Matched first-order loss k1 at 20 kPa 12.87 s^-1
Onset order in p: Al-Al 2.000, unimolecular 0.995, NH3 2.000
20 kPa, doubled Al feed: Al-Al 0.307, NH3-assisted 0.429
20 kPa, deposited Al ratio on doubling feed, Al-Al 1.429
20 kPa, adduct exchange, bound fraction 0.5: 0.4295; effective k2: 0.4295
20 kPa, dimers deposit at 0.6 kd: 0.769
20 kPa, clusters scavenge monomers: 0.363
Resolved passive efficiency 0.8874; series 0.8874
p/kPa: resolved eta | lumped eta | refitted lumped eta
5.0: 0.838 | 0.799 | 0.821
7.5: 0.787 | 0.737 | 0.784
10.0: 0.730 | 0.667 | 0.739
15.0: 0.622 | 0.536 | 0.641
20.0: 0.532 | 0.429 | 0.547
30.0: 0.405 | 0.288 | 0.399
40.0: 0.325 | 0.205 | 0.299
Refit: passive efficiency 0.854, x multiplier 0.520
Largest refit residual 0.025
Resolved collapse: 20 kPa, y 0.53239; 40 kPa, y/4 0.53239
Strong-loss pressure exponent: resolved -0.985, lumped -1.719
PASS
```
